# Lattice Green's function of the scalar simple-cubic model, with an application to MgO

**Conventions.** Sites of a simple cubic lattice of spacing $a$ are labelled by integer triples $\mathbf n$, and $n=|\mathbf n|$. Each site carries one scalar displacement $u(\mathbf n)$. Nearest neighbours are coupled by springs $\gamma>0$, so static equilibrium under applied forces $f(\mathbf n)$ reads

$$\gamma\sum_{\mathbf n'\,\text{nn}\,\mathbf n}\left[u(\mathbf n)-u(\mathbf n')\right]=f(\mathbf n).$$

The Green's function $G(\mathbf n)$ is the displacement at $\mathbf n$ per unit force at the origin, with $G\to0$ at infinity. Wavevectors $\mathbf k$ are dimensionless, with components between $-\pi$ and $\pi$.

## Problem 1. Fourier form and the nearest-neighbour difference

Write $G$ as an integral over $\mathbf k$, and find $G(0)-G(100)$ without evaluating it.

**Solution.** For a plane wave the sum over neighbours gives the factor

$$D(\mathbf k)=2\sum_{j=1}^{3}(1-\cos k_j).$$

A unit force at the origin has the Fourier transform 1, hence

$$G(\mathbf n)=\frac1\gamma\int\frac{d^3k}{(2\pi)^3}\,\frac{\cos(\mathbf k\cdot\mathbf n)}{D(\mathbf k)}.$$

At the loaded site the equilibrium condition contains six neighbours, which have equal $G$ by cubic symmetry. Therefore $6\gamma\,[G(0)-G(100)]=1$, and

$$G(0)-G(100)=\frac{1}{6\gamma}.$$

## Problem 2. The role of dimension

(a) Does $G(0)$ exist in one, two and three dimensions? (b) Find $G(0)-G(n)$ for the chain, understood as the integral of the difference of the two integrands.

**Solution.** (a) Since $2(1-\cos k)\le k^2$, we have $1/D\ge1/k^2$. Cut out the region $|\mathbf k|<\varepsilon$ and integrate the lower bound up to $|\mathbf k|=\pi$:

- One dimension: $\gamma G(0)\ge\frac1\pi\left(\frac1\varepsilon-\frac1\pi\right)$.
- Two dimensions: $\gamma G(0)\ge\frac{1}{2\pi}\ln\frac{\pi}{\varepsilon}$.

Both bounds grow without limit as $\varepsilon\to0$, so $G(0)$ diverges. In three dimensions use $1-\cos k\ge 2k^2/\pi^2$ for $|k|\le\pi$. Then $1/D\le\pi^2/(4k^2)$, whose integral over the zone is finite, so $G(0)$ exists.

(b) Let

$$\varphi_n=G(0)-G(n)=\frac{1}{2\pi}\int_{-\pi}^{\pi}\frac{1-\cos nk}{2\gamma(1-\cos k)}\,dk.$$

The identity $2\cos nk-\cos(n+1)k-\cos(n-1)k=2(1-\cos k)\cos nk$ gives

$$\varphi_{n+1}-2\varphi_n+\varphi_{n-1}=\frac{1}{2\pi\gamma}\int_{-\pi}^{\pi}\cos nk\,dk=\frac{\delta_{n0}}{\gamma}.$$

Thus $\varphi_n$ is linear for $n\ge0$. With $\varphi_0=0$ and $\varphi_1=\varphi_{-1}=1/(2\gamma)$,

$$G(0)-G(n)=\frac{|n|}{2\gamma}.$$

## Problem 3. The value at the origin

Reduce $G(l00)$ to a single integral and evaluate $G(0)$.

**Solution.** Put $k_x=k$ and $z=3-\cos k$, so that $D=2(z-\cos k_y-\cos k_z)$. For $z>2$ define $P(z)$ as the average of $1/(z-\cos k_y-\cos k_z)$ over $k_y$ and $k_z$.

With $k_y=p+q$ and $k_z=p-q$, the cosines add to $2\cos p\cos q$, and the average may be taken over full periods of $p$ and $q$. The average over $q$ gives $1/\sqrt{z^2-4\cos^2p}$. The average over $p$ then gives

$$P(z)=\frac{2}{\pi z}K\!\left(\frac{4}{z^2}\right),\qquad K(m)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-m\sin^2\theta}}.$$

Hence

$$G(l00)=\frac{1}{2\pi\gamma}\int_0^\pi\cos(lk)\,P(z)\,dk=\frac{1}{\pi^2\gamma}\int_0^\pi\frac{\cos(lk)}{z}\,K\!\left(\frac4{z^2}\right)dk.$$

For $l=0$ this is Watson's integral, whose closed form is

$$6\gamma G(0)=\frac{\sqrt6}{32\pi^3}\,\Gamma\!\left(\tfrac1{24}\right)\Gamma\!\left(\tfrac5{24}\right)\Gamma\!\left(\tfrac7{24}\right)\Gamma\!\left(\tfrac{11}{24}\right).$$

Numerically, $6\gamma G(0)=$ 1.51639 and $\gamma G(0)=$ 0.25273. Problem 1 then gives $\gamma G(100)=$ 0.08606.

## Problem 4. Large distances

Find the leading form of $G$ for $n\to\infty$, and compare it with values along a cube axis.

**Solution.** On the periodic zone $1/D$ is smooth except at $\mathbf k=0$, where

$$\frac1D=\frac1{k^2}+\frac{\sum_jk_j^4}{12k^4}+\dots$$

A singular term homogeneous of degree $s$ in $\mathbf k$ contributes at order $n^{-3-s}$. The first term therefore gives the leading order $1/n$, and the second gives order $1/n^3$. After the angular integration the first term yields

$$\gamma G\to\frac{1}{2\pi^2n}\int_0^\infty\frac{\sin(kn)}{k}\,dk=\frac{1}{4\pi n}.$$

With the distance $r=na$,

$$G\to\frac{a}{4\pi\gamma r}.$$

For the comparison, subtract the integral of Problem 3 from its value at $l=0$:

$$\gamma G(l00)=\gamma G(0)-\frac{1}{\pi^2}\int_0^\pi\frac{1-\cos(lk)}{z}K\!\left(\frac4{z^2}\right)dk.$$

| $l$ | $\gamma G(l00)$ | $1/(4\pi l)$ | ratio |
|---|---|---|---|
| 1 | 0.08606 | 0.07958 | 1.082 |
| 2 | 0.04289 | 0.03979 | 1.078 |
| 5 | 0.01610 | 0.01592 | 1.012 |
| 10 | 0.007978 | 0.007958 | 1.003 |

At $l=10$ the two agree to better than one percent.

## Problem 5. Fitting the springs to MgO

In the Rosenstock–Newell model each Cartesian displacement $u_i$ obeys its own scalar equation. The spring is $\alpha$ for neighbours along axis $i$ and $\beta$ for the other four neighbours. Relate $\alpha$ and $\beta$ to cubic elastic constants, then choose one $\gamma$ for the scalar case $\alpha=\beta=\gamma$.

Place the ions of rock-salt MgO on a simple cubic lattice, with the same springs for both kinds of ion and an assumed spacing $a=$ 2.1 Å. The compiled elastic constants (Råsander 2015) are $C_{11}=$ 306 GPa, $C_{12}=$ 95 GPa and $C_{44}=$ 157 GPa.

**Solution.** For a displacement wave with physical wavevector $\mathbf q$, write the restoring force per volume as $-\sum_jM_{ij}u_j$. Cubic elasticity gives

$$M_{ii}=C_{11}q_i^2+C_{44}(q^2-q_i^2),\qquad M_{ij}=(C_{12}+C_{44})\,q_iq_j\quad(i\ne j).$$

The lattice has one site per volume $a^3$. Expanding $2(1-\cos q_ja)\to q_j^2a^2$ gives

$$M_{ii}=\frac{\alpha q_i^2+\beta(q^2-q_i^2)}{a},\qquad M_{ij}=0\quad(i\neq j).$$

Matching the diagonal elements yields $\alpha=aC_{11}$ and $\beta=aC_{44}$. The off-diagonal coefficient $C_{12}+C_{44}=$ 252 GPa has no counterpart in the model and is dropped. It vanishes from $M$ for waves along a cube axis, so the fit reproduces the elastic stiffnesses of those waves.

For a single constant, compare traces. The elastic trace is $(C_{11}+2C_{44})q^2$ in every direction, and the scalar model has $3\gamma q^2/a$. Hence

$$\gamma=a\bar C,\qquad \bar C=\frac{C_{11}+2C_{44}}{3}.$$

This $\gamma$ reproduces the mean long-wave stiffness of the three polarisations for every direction. The values are $\bar C=$ 207 GPa and $\gamma=$ 2.71 eV/Å².

## Problem 6. Forces at a defect in the fitted model

Use the scalar model of Problem 5 and a force $f=$ 0.5 eV/Å along $x$.

(a) The force acts on one ion. Find the displacements of that ion and of a nearest neighbour, and the response at a distance of 2 nm from the leading form.

(b) A defective bond along $x$ pushes its two end ions apart with forces $\pm f$. Find the opening of the bond and the relaxation energy.

(c) How does $G(0)$ change if $\alpha$ and $\beta$ are kept distinct?

**Solution.** (a) The on-site response is

$$G(0)=\frac{w}{6\gamma},\qquad w=6\gamma G(0)\ \text{from Problem 3},$$

which equals 0.0933 Å²/eV. The loaded ion moves by $fG(0)=$ 0.0466 Å and each nearest neighbour by $fG(100)=$ 0.0159 Å. The difference is $f/(6\gamma)=$ 0.0308 Å.

Far away, inserting $\gamma=a\bar C$ gives

$$G\to\frac{1}{4\pi\bar C r}.$$

The assumed spacing cancels. At 2 nm this form gives 0.00308 Å²/eV.

(b) Superposing the two forces gives the end ions displacements $\pm f[G(0)-G(100)]$. The bond opens by

$$\Delta=2f\,[G(0)-G(100)]=\frac{f}{3\gamma},$$

which is 0.0615 Å. For constant forces in a harmonic lattice, the minimum of elastic energy minus work is minus half the work:

$$E_{\rm rel}=-\frac12f\Delta=-\frac{f^2}{6\gamma}.$$

This equals −15.4 meV. The Watson constant drops out because the two forces sum to zero and act on neighbouring sites.

(c) For $x$ forces and $x$ displacements, the steps of Problem 3 hold with $\gamma$ replaced by $\beta$ and $z$ by $z'=2+(\alpha/\beta)(1-\cos k)$:

$$G_{\alpha\beta}(0)=\frac{1}{\pi^2\beta}\int_0^\pi\frac{1}{z'}K\!\left(\frac{4}{z'^2}\right)dk.$$

The result is 0.0966 Å²/eV, larger than the scalar value. The sign follows from convexity. The integrand of $G(0)$ is a convex function of the three axial springs, and the three permutations of $(\alpha,\beta,\beta)$ have equal $G(0)$. Their mean is $(\gamma,\gamma,\gamma)$, because $\alpha+2\beta=3\gamma$. By Jensen's inequality $G_{\alpha\beta}(0)\ge G(0)$.

**Final result.** For the scalar simple-cubic lattice,

$$G(0)=\frac{w}{6\gamma},\qquad G(0)-G(100)=\frac1{6\gamma},\qquad G\to\frac{a}{4\pi\gamma r},$$

with $w=$ 1.51639 and, for the fitted MgO model, $\gamma=$ 2.71 eV/Å².